Gaussian Smearing of the Energy Delta in Auger Rates

**Setting**

In a band-to-band Auger event an electron and a hole recombine, and the energy released goes to a third carrier. Let the gap be E_g, the total kinetic energy of the three initial carriers K, and the kinetic energy of the single final carrier ε₄. All kinetic energies are positive and measured from the relevant band edge. Energy is conserved when ε₄ = E_g + K, so the energy mismatch is defined as

Δ = ε₄ − E_g − K.

Let S(Δ) be the sum over all momentum-conserving transitions of |M|² × (occupation factors) × δ(mismatch − Δ), where M is the matrix element. The golden-rule rate is

R = (2π/ħ) S(0).

On a discrete set of wavevectors hardly any transition has Δ = 0, so the delta function is often replaced by a normalised Gaussian g(Δ) of standard deviation σ. The computed rate is then

R_σ = (2π/ħ) ∫ g(Δ) S(Δ) dΔ, g(Δ) = exp(−Δ²/2σ²)/(σ√(2π)).

The carriers are nondegenerate and thermal at temperature T, and the final state is empty. Smearing affects energy conservation; momentum conservation is kept.

**Part (a)**

*Show that, for a given final state, the thermal weight of the initial carriers varies exponentially with Δ/kT. Explain the sign.*

**Answer.** In the nondegenerate limit each initial carrier has an occupation proportional to exp(−kinetic energy/kT). The product of the three occupations is therefore proportional to exp(−K/kT). The definition of Δ gives K = ε₄ − E_g − Δ, so

exp(−K/kT) = exp[−(ε₄ − E_g)/kT] exp(Δ/kT).

With ε₄ fixed, the first factor is constant and the second is the stated exponential. A positive Δ means that the initial carriers lack some of the energy needed to reach the final state. Such carriers are cooler, and each cooler state is more heavily occupied. A smeared delta function admits these forbidden events with their larger occupation factor. The number of such states shrinks, however. At a fixed final state it varies as u², with u the relative kinetic energy of part (d), so occupation times state count falls with rising Δ once u < 2kT.

This is a statement about one factor of the integrand at one final state. Part (d) asks what survives when final states are summed.

**Part (b)**

*Suppose that S(Δ) = S(0) exp(sΔ/kT) for all Δ that matter, with s a constant. Find R_σ/R. Evaluate it for s = ±1 and a Gaussian "width" of 2kT, taking the width in turn as the standard deviation, the full width at half maximum, and the half-width at 1/e of the peak.*

**Answer.** The factors 2π/ħ and S(0) cancel in the ratio:

R_σ/R = [1/(σ√(2π))] ∫ exp(−Δ²/2σ² + sΔ/kT) dΔ.

To complete the square, set Δ₀ = sσ²/kT. Then

−(Δ − Δ₀)²/2σ² = −Δ²/2σ² + ΔΔ₀/σ² − Δ₀²/2σ²
= −Δ²/2σ² + sΔ/kT − s²σ²/2(kT)².

The exponent in the integral is this expression plus s²σ²/2(kT)². The shifted Gaussian integrates to σ√(2π), which cancels the normalisation, and

R_σ/R = exp[s²σ²/2(kT)²].

The sign of s has dropped out, because a symmetric Gaussian reaches equally far to both sides. The factor exceeds 1 because an exponential gains more on its rising side than it loses on its falling side.

For s = ±1 and standard deviation σ = 2kT,

R_σ/R = exp(4/2) = exp(2) = 7.389.

If w is the full width at half maximum, then exp(−w²/8σ²) = 1/2, so σ² = w²/(8 ln 2). With w = 2kT this is σ² = (kT)²/(2 ln 2), and the factor is exp[1/(4 ln 2)] = 1.434.

If the Gaussian is written exp(−Δ²/b²), then σ² = b²/2. With b = 2kT this is σ² = 2(kT)², and the factor is exp(1) = 2.718.

The result exp(2) thus belongs to the standard deviation. Since σ² sits in an exponent, a change among these conventions changes the answer by a factor between 1.9 and 5.2.

The exponent also varies as 1/T². If σ is held fixed in meV and the temperature is halved, an exponent of 2 becomes 8. A smearing chosen at one temperature cannot be carried unexamined to a lower one.

**Part (c)**

*For s = 1 and σ = 2kT, which mismatches supply the smeared rate? What is the factor if S is exponential for |Δ| < L and zero outside?*

**Answer.** By part (b) the integrand is a Gaussian centred at Δ₀ = σ²/kT = 4kT, with unchanged standard deviation 2kT. Its typical contribution comes from events that violate energy conservation by 4kT. The share from |Δ| < kT follows from the normal distribution function Φ:

Φ((1 − 4)/2) − Φ((−1 − 4)/2) = Φ(−1.5) − Φ(−2.5) = 0.061.

About 6% of the computed rate comes from within kT of the energy shell.

With the cut-off, the same shifted Gaussian is integrated from −L to L:

R_σ/R = e² [Φ((L − 4kT)/2kT) − Φ((−L − 4kT)/2kT)].

For L = 4kT the upper limit falls on the centre of the shifted Gaussian, and the factor is 3.694, half of e². For L = 8kT it is 7.221, about 2% below e². The exponential law must therefore hold well beyond σ itself: out to the shifted centre and some two standard deviations further.

**Part (d)**

*The rate contains a sum over final states. Take isotropic parabolic bands. Let M_t be the sum of the three initial masses and m₄ the final mass, with m₄ < M_t. Find the least K that satisfies momentum conservation at a given mismatch.*

**Answer.** Use hole wavevectors for holes, so that momentum conservation reads k₁ + k₂ + k₃ = k₄ = Q. The kinetic energy of three free particles separates into a centre-of-mass part and a relative part:

K = P + u, P = ħ²Q²/2M_t, u ≥ 0.

Here u is the kinetic energy of motion relative to the centre of mass, a sum of squares that vanishes when all three velocities are equal. The final carrier takes the whole momentum, so

ε₄ = ħ²Q²/2m₄ = (M_t/m₄) P.

Define

a = m₄/(M_t − m₄), which gives M_t/m₄ = 1 + 1/a.

Let G = E_g + Δ, the energy by which ε₄ must exceed K. Then

G = ε₄ − K = (1 + 1/a)P − P − u = P/a − u,

P = a(G + u),

K = P + u = aG + (1 + a)u.

For G > 0 the least value occurs at u = 0:

K_min = aG = a(E_g + Δ).

At Δ = 0 this is the usual threshold kinetic energy aE_g. The largest Boltzmann factor at mismatch Δ is exp[−a(E_g + Δ)/kT], whose slope is −a/kT. Compared with part (a), both the sign and the size have changed. At fixed ε₄, raising Δ lowers K. Once ε₄ is free, raising Δ demands a more energetic final carrier, whose larger momentum the initial carriers must supply, and that costs kinetic energy.

**Part (e)**

*Take |M|² constant and find S(Δ) up to a constant factor. Under what conditions does the summed rate obey the exp(2) law?*

**Answer.** The nine wavevector components divide into three for Q and six for relative motion. In n dimensions the density of states in a quadratic energy E is proportional to E^(n/2 − 1). The volume element is therefore proportional to √P dP u² du, and

S ∝ ∫∫ √P u² exp[−(P + u)/kT] δ(P/a − u − G) dP du.

The delta function sets P = a(G + u) and contributes a factor a, since d(P/a)/dP = 1/a. Hence

S ∝ a^(3/2) exp(−aG/kT) ∫ u² √(G + u) exp[−(1 + a)u/kT] du.

The lower limit is u = 0 for G > 0, and u = −G for G < 0 because P cannot be negative.

For G ≫ kT the exponential confines u to a few kT, so √(G + u) ≈ √G. The remaining integral is 2(kT)³/(1 + a)³, and

S ∝ [a^(3/2)/(1 + a)³] √G exp(−aG/kT).

The exponential part gives exp(2a²) at σ = 2kT. It also moves the centre of the smeared integrand to Δ = −aσ²/kT = −4akT. Evaluating the slowly varying √G there gives

R_σ/R ≈ exp(2a²) √(1 − 4akT/E_g).

The summed rate thus follows a unit-slope exponential, and with it the exp(2) law, when a → 1 and E_g ≫ 4kT. For a = 1, numerical integration of the full S gives 7.315 at E_g = 200kT and 7.382 at E_g = 2000kT, approaching 7.389 as the square root predicts.

Two processes show the range of a, with electron mass m_e and heavy-hole mass m_h.

Two heavy holes and an electron, exciting a heavy hole (HHE):

a = m_h/(2m_h + m_e − m_h) = m_h/(m_h + m_e).

Two electrons and a heavy hole, exciting an electron (EEH):

a = m_e/(2m_e + m_h − m_e) = m_e/(m_e + m_h).

When m_e ≪ m_h the first tends to 1 and the second to 0. The same smearing is then harmful in one channel and nearly harmless in the other.

The law also ends on the far side. For G < 0 the condition u ≥ −G gives K ≥ aG − (1 + a)G = |G|, so S falls again as G becomes more negative. For a near 1 the rising exponential stops near Δ = −E_g. For small a the falling factor √(G + u) turns S over earlier; in the electron channel of part (f), S peaks near G = 9kT.

**Part (f)**

*Apply the model to a mid-wave HgCdTe infrared detector at 200 K. Use the rough values E_g = 0.25 eV, m_e = 0.02 and m_h = 0.45 free-electron masses, with σ = 2kT. Treat both channels and compare their sizes.*

**Answer.** Here kT = 17.23 meV, σ = 34.47 meV and E_g/kT = 14.51.

*Heavy-hole channel (HHE).* The mass parameter is a = 0.45/0.47 = 0.957, and the threshold kinetic energy is 0.957 × 250 meV = 239 meV. A direct numerical minimisation of K over the nine wavevector components also gives K_min/E_g = 0.957.

The exponential alone gives exp(2 × 0.957²) = 6.26. The square root is √(1 − 4 × 0.957/14.51) = 0.858, which lowers the estimate to 5.37. The full integral gives

R_σ/R = 5.44.

The estimate is slightly low because it drops u: the ratio (G + u − 4akT)/(G + u) is closer to 1 than (G − 4akT)/G. Random sampling of the thermal wavevectors for the smeared rate, divided by the sharp rate from the integral, gives 5.42 ± 0.05, in agreement.

The mean mismatch in the smeared rate is −63 meV, close to −4akT = −66 meV. The end of the exponential at Δ = −250 meV lies more than five standard deviations beyond this centre, so the truncation of part (c) is unimportant here.

*Electron channel (EEH).* Now a = 0.02/0.47 = 0.0426, and the threshold is 10.6 meV. The exponential alone would give exp(2a²) = 1.004, but the full integral gives 0.997, a slight reduction.

The sign follows from the curvature of S. For a slowly varying S, expansion of the Gaussian average to second order gives

R_σ/R ≈ 1 + (σ²/2) S″/S.

Let ⟨…⟩ denote the average over u with the weight in the integral for S. Two derivatives with respect to G, with energies in kT, give

S″/S = a² − a⟨1/(G + u)⟩ − ¼⟨1/(G + u)²⟩.

The first derivative is S′/S = −a + ½⟨1/(G + u)⟩. Its computed value is −0.0137, so ⟨1/(G + u)⟩ = 2(0.0426 − 0.0137) = 0.058. Replacing the mean square by the squared mean in the last term,

S″/S ≈ 0.0018 − 0.0025 − 0.0008 = −0.0015.

With σ²/2 = 2 the ratio is about 0.997. The negative sign comes from the cross term −a⟨1/(G + u)⟩, which arises because the square root rises with G while the exponential falls. The curvature of the square root alone, −0.0008, would not outweigh the exponential's 0.0018.

*Relative size.* For equal electron and hole densities and equal |M|², the computed ratio S(HHE)/S(EEH) is 2.7 × 10⁻⁵. The mass factors omitted in part (e) cancel in this ratio: the volume element carries (m₁m₂m₃)^(3/2), and at fixed densities the occupations carry its inverse through the effective densities of states. The thresholds alone give exp[−(239.4 − 10.6)/17.23] ≈ 1.7 × 10⁻⁶. The prefactor a^(3/2)/(1 + a)³ favours the heavy-hole channel by about 16, which brings the estimate to 2.8 × 10⁻⁵, close to the computed ratio. Even when inflated 5.4 times, this channel stays near 10⁻⁴ of the other. At equal densities a large relative error in the heavy-hole channel therefore hardly alters the total rate. The two channels scale as np² and n²p, so their ratio grows as p/n, and the error in the sum of these two channels passes 5% near p/n = 450 and is about 11% at p/n = 1000. These figures assume equal |M|² and no third channel, and part (g) shows that neither holds in the real material.

**Part (g)**

*How small must σ be for an error below 5% of the unsmeared rate when |s| = 1? Then judge how far the answers of part (f) may be carried over to a real detector.*

**Answer.** The condition exp[σ²/2(kT)²] < 1.05 gives

σ < kT √(2 ln 1.05) = 0.312 kT,

which is 5.4 meV at 200 K. At this σ the heavy-hole channel of part (f) has the factor 1.043. The bound fails when the slope exceeds 1: the same σ gives about 1.057 with the Coulomb factor discussed below and about 1.065 with a final hole 10% heavier. For another constant slope the limit is 0.312 kT/|s|. The rule assumes that S is close to exponential over the sampled range, and that the wavevector grid is fine enough to place many transitions within σ of the energy shell. If the grid is too coarse, a smaller σ leaves few transitions inside the Gaussian, and convergence with the grid must be checked separately. If s is known, the smeared rate can instead be divided by exp[s²σ²/2(kT)²]. Here s should be the local slope of ln S: for the heavy-hole channel of part (f) at σ = 2kT, the local value −0.926 leaves the rate 2% low, while |s| = a leaves it 13% low. These residuals are for constant |M|². With the Coulomb factor discussed below ln S curves upward, and division with the local slope leaves the heavy-hole rate 11 to 13% high, so the correction is only as good as the exponential form of S. Where the bands are analytic, as here, solving the energy condition for one wavevector component avoids the smearing altogether.

The chosen gap, temperature and light electron mass are in the regime of thermoelectrically cooled mid-wave HgCdTe detectors; the heavy-hole mass is a rough value. The electron channel is the usual Auger process in n-type material. In p-type material the process that leaves a light hole is commonly the more important one, and its small m₄ again makes a small. With a light-hole mass of 0.02 and equal |M|², a = 0.022, the factor is 0.997, and S is 0.54 of the electron-channel value. This process also scales as np², so it swamps the heavy-hole channel at every p/n, and for parabolic bands and constant |M|² the error in the three-channel total stays near −0.3%. With the nonparabolic dispersion given below for both the final electron and the final light hole it is about −1.4%. A q-dependent |M|² can make it positive and much larger: for parabolic bands, the direct term and p ≥ n it stays below 1% with |M|² ∝ 1/q², but reaches roughly +16% with weakly screened |M|² ∝ 1/q⁴. The heavy-hole factor depends strongly on the assumption of a parabolic, isotropic heavy-hole band, and the final hole lies about half an electronvolt deep in that band. Changing the final mass alone by −10% or +10% moves a to 0.786 or 1.165, and the factor from 5.4 to 3.1 or 12.6. The value 5.4 is therefore a property of the stated model and not a prediction for the material.

The other neglected effects have these sizes for the same example:

- **Coulomb matrix element.** At threshold all wavevectors scale as √G, so an unscreened |M|² ∝ 1/q⁴, with q the momentum transfer, varies as 1/G². Including this factor for G > E_g/4, with band overlaps held constant, raises the heavy-hole factor to 10.9. This takes q at threshold; weighting each transition by its own q, with weak screening, gives about 10.4 for the heavy-hole channel and 1.056 for the electron channel. Smaller G gains extra weight, which steepens S. These values are for the direct term; adding exchange gives about 10.8 and 1.06. The electron-channel error then slightly exceeds 5%. This depends on the constant overlaps: if they supply a factor q², so that |M|² ∝ 1/q², the direct-term factors are 7.3 and 1.015. Because q is larger in the heavy-hole channel, the factor also lowers S(HHE)/S(EEH) from 2.7 × 10⁻⁵ to about 2 × 10⁻⁷.
- **Nonparabolic final electron.** With the dispersion ε(1 + ε/E_g) = ħ²k²/2m_e for the final electron, the threshold slope of the electron channel rises from 0.043 to 0.150 per kT. The exponential alone would give exp(2s²) = 1.046, but this leaves out the prefactor and the curvature of S. The full integral with constant |M|² gives 0.986, a slight reduction as in the parabolic case. The effect is small only for constant |M|²: combined with the 1/q⁴ factor above, the electron-channel factor becomes 1.15 (1.16 with exchange), and with 1/q² it becomes 1.04.
- **Degeneracy.** At n = p = 10¹⁵ cm⁻³ the parabolic conduction-band effective density of states is 3.9 × 10¹⁶ cm⁻³; the nonparabolic dispersion above makes it about 27% larger. At fixed density the leading relative correction to the electron fugacity, the factor multiplying exp(−kinetic energy/kT) in the nondegenerate occupation, is n/(2^(3/2)N_c), or 0.9%. The effect on the rates is smaller and of opposite sign: Fermi–Dirac occupations of the initial electrons lower them by about 0.05% (EEH) and 0.2% (HHE).
- **Collision broadening.** A rough hole mobility of 150 cm²/Vs gives ħ/τ = 17 meV, about kT. Real energy conservation is then itself blurred on a scale that is not small beside σ. The effect on the rate depends on the tails of the line shape, which this estimate does not fix. A Lorentzian of full width ħ/τ would multiply the heavy-hole rate by about 1300, because its tail reaches the peak of S near G = 0, and the electron-channel rate by 0.98. The τ used is that of thermal holes, not of the final hole deep in the band. None of this justifies the Gaussian, whose shape and width were chosen for numerical convenience.
- **Phonon assistance.** A phonon of roughly 17 meV and negligible wavevector, if emitted, takes energy that the final hole would otherwise carry, so G falls to E_g − ħω. By K_min = aG this lowers the heavy-hole threshold enough to raise its Boltzmann factor 2.6 times. Absorption raises G to E_g + ħω and reduces the factor to 0.39 of its value. This is not a rate ratio, since the phonon coupling and occupation are left out. A phonon of large wavevector can also supply the momentum of the final hole; the initial carriers then need no kinetic energy, and the threshold disappears.
- **Junction field.** In a field F the natural energy scale is (e²F²ħ²/2μ)^(1/3), with μ the reduced electron–hole mass. At 0.01 MV/cm it is 12.6 meV, so a rate computed for field-free material should not be applied unchanged inside such a junction.

Some of these effects are far from negligible in the heavy-hole channel, and the 1/q⁴ factor together with nonparabolicity brings the smearing error of the electron channel to about 15%. Removing the smearing makes the calculation faithful to its model; it does not by itself make the model faithful to the detector.

Numbers as computed

```
Factor, standard deviation 2kT: 7.3891
Factor, full width at half maximum 2kT: 1.4343
Factor, 1/e half-width 2kT: 2.7183
Unit slope: centre 4.000 kT, spread 2.000 kT
Unit slope: share from |mismatch| < kT: 0.0606
Factor if exponential ends at 4 kT: 3.6943
Factor if exponential ends at 8 kT: 7.2210
Model a=1, gap 200 kT: factor 7.3153
Model a=1, gap 2000 kT: factor 7.3817
Temperature: 200 K; gap: 0.250 eV
Electron mass 0.020, heavy-hole mass 0.450 (m0)
kT: 17.235 meV; sigma=2kT: 34.469 meV
gap/kT: 14.506
HHE = 2 heavy holes + electron -> heavy hole
EEH = 2 electrons + heavy hole -> electron
HHE a: 0.9574; minimised K/gap: 0.9574
HHE threshold kinetic energy: 239.36 meV
HHE local slope of ln S: -0.9262 per kT
HHE estimate exp(2a^2): 6.2552
HHE estimate exp(2 slope^2): 5.5611
HHE inflation, full model: 5.4370
HHE inflation, Monte Carlo: 5.423 +- 0.046
EEH a: 0.0426; minimised K/gap: 0.0426
EEH threshold kinetic energy: 10.64 meV
EEH local slope of ln S: -0.0137 per kT
EEH estimate exp(2a^2): 1.0036
EEH estimate exp(2 slope^2): 1.0004
EEH inflation, full model: 0.9969
EEH inflation, Monte Carlo: 0.998 +- 0.001
HHE mean mismatch when smeared: -63.13 meV
HHE/EEH S ratio, equal n,p and |M|^2: 2.671e-05
Sigma for 5% at unit slope: 0.3124 kT
  = 5.384 meV; HHE factor 1.0426
Neglected effects:
Final hole mass x0.9: a 0.7864, HHE 3.082
Final hole mass x1.1: a 1.1647, HHE 12.618
With Coulomb factor (G > gap/4): HHE 10.914
Nonparabolic final electron: EEH slope 0.1495 per kT
  EEH estimate exp(2 slope^2): 1.0457
n = p: 1.0e+15 cm^-3; Nc: 3.863e+16 cm^-3
Electron degeneracy correction: 0.92 %
Hole mobility 150 cm2/Vs: hbar/tau 17.15 meV
Phonon 17 meV: threshold factor 2.571
Field 0.01 MV/cm: energy blur 12.58 meV
```
